# Static Permittivity of SrTiO3 from Its Three Polar Phonon Pairs

## Problem

Near room temperature SrTiO3 is a cubic perovskite with five ions per cell. Take these rough typical values for its polar phonons at long wavelength, in order of energy:

| | 1 | 2 | 3 |
|---|---|---|---|
| transverse, $\omega_{Tj}$ (meV) | 11 | 22 | 68 |
| longitudinal, $\omega_{Lj}$ (meV) | 21 | 59 | 99 |

The electronic permittivity, measured well above the phonons and well below the band gap, is $\varepsilon_\infty=5.2$. The lowest transverse mode is called the soft mode.

(a) Show that there are three polar modes for each field direction.

(b) For a harmonic, undamped lattice, derive the relation between the phonon energies and the static permittivity $\varepsilon(0)$.

(c) Evaluate $\varepsilon(0)$ and the uncertainty due to rounding the phonon energies to whole meV.

(d) Find how much of $\varepsilon(0)$ each transverse mode supplies. Can this be read from the ratios $\omega_{Lj}/\omega_{Tj}$?

(e) Estimate how temperature, a strong field and damping change the picture.

## Solution

### (a) Counting the modes

Let the field point along a cube axis $z$. At zero wavevector, mirror planes through the ion sites separate motion along $z$ from motion along $x$ and $y$. Five ions moving along $z$ give five modes.

Two of the three oxygens are exchanged by a quarter turn about $z$, so they carry equal charges. The pattern in which these two move oppositely, with all other ions at rest, is odd under the exchange. It has no dipole and cannot mix with the even patterns: it is silent. Of the four even patterns one is uniform translation, which has no dipole because the cell is neutral. Three polar modes remain. By cubic symmetry the $x$ and $y$ axes have the same three energies, so for any other field direction the matching patterns along the three axes combine into three polar modes again.

### (b) From the equation of motion to the permittivity

Atomic units are used, with $\hbar=1$ and $D=E+4\pi P$. Let $Q_j$ be the mass-weighted coordinate of polar mode $j$, $z_j$ its mode charge and $\Omega$ the cell volume. In a macroscopic field $E$ the Hamiltonian of one mode is

$$H_j=\tfrac12 p_j^2+\tfrac12\omega_{Tj}^2Q_j^2-z_jQ_jE .$$

Heisenberg's equations are $\dot Q_j=p_j$ and $\dot p_j=-\omega_{Tj}^2Q_j+z_jE$. They are linear, so the expectation values obey

$$\ddot Q_j=-\omega_{Tj}^2Q_j+z_jE$$

in any state, thermal or not. At fixed $\omega_{Tj}$ the response therefore does not depend on temperature. For $E\propto e^{-i\omega t}$,

$$Q_j=\frac{z_jE}{\omega_{Tj}^2-\omega^2}.$$

The polarization is the ionic part plus the electronic part,

$$P=\frac1\Omega\sum_jz_jQ_j+\frac{\varepsilon_\infty-1}{4\pi}E .$$

Inserting $Q_j$ and using $D=\varepsilon E$ gives

$$\varepsilon(\omega)=\varepsilon_\infty+\sum_j\frac{S_j}{\omega_{Tj}^2-\omega^2},\qquad S_j=\frac{4\pi z_j^2}{\Omega}>0. \tag{1}$$

**Why the two sets of energies are poles and zeros.** Without retardation, $\mathbf E$ is parallel to the wavevector $\mathbf q$, and $\mathbf q\cdot\mathbf D=0$. A transverse wave then has $E=0$ and oscillates at $\omega_{Tj}$, a pole of $\varepsilon$. A longitudinal wave has $\mathbf D$ parallel to $\mathbf q$, hence $D=0$ with $E\neq0$. This requires $\varepsilon(\omega_{Lj})=0$.

Write $x=\omega^2$, $t_j=\omega_{Tj}^2$ and $\ell_j=\omega_{Lj}^2$. For distinct $t_j$,

$$\frac{d\varepsilon}{dx}=\sum_j\frac{S_j}{(t_j-x)^2}>0 .$$

Between neighbouring poles $\varepsilon$ rises from $-\infty$ to $+\infty$, crossing zero once. Above the last pole it rises from $-\infty$ to $\varepsilon_\infty$, crossing zero once more. There are thus $N$ zeros for $N$ modes, ordered as

$$t_1<\ell_1<t_2<\ell_2<\dots<t_N<\ell_N .$$

Now multiply (1) by $\prod_k(t_k-x)$. The result is a polynomial of degree $N$ in $x$ with leading term $\varepsilon_\infty(-x)^N$ and zeros $\ell_k$, so it equals $\varepsilon_\infty\prod_k(\ell_k-x)$. Therefore

$$\varepsilon(\omega)=\varepsilon_\infty\prod_{k=1}^{N}\frac{\omega_{Lk}^2-\omega^2}{\omega_{Tk}^2-\omega^2}. \tag{2}$$

At $\omega=0$ this is the multimode Lyddane-Sachs-Teller relation,

$$\boxed{\frac{\varepsilon(0)}{\varepsilon_\infty}=\prod_{k=1}^{N}\frac{\omega_{Lk}^2}{\omega_{Tk}^2}} \tag{3}$$

The neglect of retardation requires $q$ well above the light-line value $\omega_{T1}\sqrt{\varepsilon(0)}/c$, while the long-wavelength limit requires $q$ well below the zone boundary $\pi/a$. With $a=3.9$ Å the ratio of these two limits is $1.2\times10^{-4}$, so the window is wide.

### (c) The static permittivity

The three factors in (3) are

$$\left(\tfrac{21}{11}\right)^2=3.645,\qquad \left(\tfrac{59}{22}\right)^2=7.192,\qquad \left(\tfrac{99}{68}\right)^2=2.120 .$$

Their product is 55.56, and

$$\varepsilon(0)=5.2\times55.56\approx289 .$$

Small input errors enter as

$$\frac{\delta\varepsilon(0)}{\varepsilon(0)}\approx2\sum_k\left(\frac{\delta\omega_{Lk}}{\omega_{Lk}}-\frac{\delta\omega_{Tk}}{\omega_{Tk}}\right).$$

An error of 0.5 meV in the soft mode alone changes the result by about 9%. Since (3) rises with each $\omega_L$ and falls with each $\omega_T$, the extremes occur when all $\omega_L$ are shifted one way and all $\omega_T$ the other way. With $\varepsilon_\infty$ held fixed, the range is 231 to 363. The inputs support "near 300", but do not fix even the first significant figure.

### (d) What each mode supplies

By (1), mode $j$ contributes $\Delta\varepsilon_j=S_j/t_j$ to $\varepsilon(0)$. To find $S_j$, multiply both (1) and (2) by $t_j-x$ and let $x\to t_j$. One term survives in (1), and

$$S_j=\varepsilon_\infty\frac{\prod_k(\ell_k-t_j)}{\prod_{k\ne j}(t_k-t_j)},\qquad \Delta\varepsilon_j=\frac{S_j}{t_j}. \tag{4}$$

In meV², $t=(121,\,484,\,4624)$ and $\ell=(441,\,3481,\,9801)$. Hence

$$\Delta\varepsilon_1=5.2\,\frac{(320)(3360)(9680)}{(121)(363)(4503)}=273.6,$$

$$\Delta\varepsilon_2=5.2\,\frac{(-43)(2997)(9317)}{(484)(-363)(4140)}=8.6,$$

$$\Delta\varepsilon_3=5.2\,\frac{(-4183)(-1143)(5177)}{(4624)(-4503)(-4140)}=1.5 .$$

The sum $5.2+273.6+8.6+1.5=288.9$ agrees with (3). The soft mode, at 11 meV or about 2.7 THz, supplies about 95% of the static permittivity.

**How secure is this share?** Dividing (4) for $j=1$ by (3) gives

$$\frac{\Delta\varepsilon_1}{\varepsilon(0)}=\frac{\prod_k(1-t_1/\ell_k)}{\prod_{k\ge2}(1-t_1/t_k)} .$$

This rises with each $\ell_k$ and falls with each $t_k$ for $k\ge2$. It also falls with $t_1$, because its logarithmic derivative is

$$-\sum_{k=1}^{N}\frac1{\ell_k-t_1}+\sum_{k=2}^{N}\frac1{t_k-t_1}<0 .$$

Each positive term is smaller than the magnitude of the negative term with $\ell_{k-1}$, since $\ell_{k-1}<t_k$. The extremes again lie at the ends of the rounding intervals: the share is between 90.5% and 98.2%. It is much better determined than $\varepsilon(0)$ itself.

**Why the pair ratios do not give the contributions.** The largest ratio belongs to pair 2, yet mode 2 supplies only 8.6, a value that the rounding of the energies leaves anywhere between 0 and 17. Using the first pair alone would give $5.2\times3.645=19.0$, far below the soft mode's own contribution. The pairing in (3) is by order in energy. In (4) each other mode enters through the factor $(\ell_k-t_j)/(t_k-t_j)=1+(\ell_k-t_k)/(t_k-t_j)$. Pair $j$ gives its own mode's contribution, $\Delta\varepsilon_j\approx\varepsilon_\infty(\ell_j/t_j-1)$, only if the product of these factors over $k\ne j$ is close to one, as it is when every splitting is small compared with the distances between modes. Here the splitting $\ell_2-t_2=2997$ meV² far exceeds the distance $t_2-t_1=363$ meV². For the soft mode the factor with $k=2$ is therefore 9.3, the one with $k=3$ is 2.1, and the pair estimate fails. The same product can be written

$$\left(\tfrac{59}{11}\right)^2\left(\tfrac{21}{22}\right)^2\left(\tfrac{99}{68}\right)^2 ,$$

in which the middle factor is close to one. The small difference $\ell_1-t_2=-43$ meV² in (4) is what makes $S_2$ small. In the limit $S_2\to0$ a zero meets the pole at $t_2$, and the two cancel from (2).

The longitudinal modes show where the soft mode's charge acts. Setting $D=0$ gives $E=-(4\pi/\Omega\varepsilon_\infty)\sum_kz_kQ_k$. Choose the signs of the $Q_j$ so that all $z_j>0$. The equation of motion then becomes

$$(\ell-t_j)\,Q_j=\frac{\sqrt{S_j}}{\varepsilon_\infty}\sum_k\sqrt{S_k}\,Q_k .$$

The sum is the same for every $j$, so $Q_j\propto\sqrt{S_j}/(\ell-t_j)$. After normalization, the weights of the soft pattern in the longitudinal modes at 21, 59 and 99 meV are 0.13, 0.34 and 0.54. Rounding of the energies allows 0 to 0.24, 0.26 to 0.42 and 0.44 to 0.65. Its charge raises all three energies: at fixed $x>t_1$ a larger $S_1$ lowers $\varepsilon$ in (1), and since $d\varepsilon/dx>0$ each zero moves up. The lowest longitudinal mode carries the least of its pattern.

If the soft mode's charge is removed, with the transverse energies and other charges fixed, $\varepsilon(0)$ drops to 15.3, or to between 7 and 23 within the rounding. Dividing 289 by the first pair factor would leave 79, which is wrong because the other longitudinal energies also change.

**The same answer from absorption.** For vanishing damping, (1) has the loss spectrum $\varepsilon''(\omega)=\sum_j(\pi S_j/2\omega_{Tj})\,\delta(\omega-\omega_{Tj})$ at $\omega>0$. Consequently

$$\frac2\pi\int_0^\infty\frac{\varepsilon''(\omega)}{\omega}\,d\omega=\sum_j\frac{S_j}{\omega_{Tj}^2}=\varepsilon(0)-\varepsilon_\infty .$$

Replacing $\omega^2$ by $\omega^2+i\gamma\omega$ in (2), with $\gamma=0.1$ meV, and integrating numerically gives 283.7 in total. Of this, 273.4 lies below 16.5 meV, midway between the first two transverse modes. For weak damping the soft contribution is thus $2/\pi$ times the area of one peak in $\varepsilon''/\omega$. With a width of 2 meV the total is unchanged, but the tails spread and only 268 lies below 16.5 meV. The weight $1/\omega$ matters: the area under $\omega\varepsilon''$ would give $S_j$ instead of $S_j/\omega_{Tj}^2$.

### (e) Temperature, field and damping

**Temperature.** Anharmonicity makes the soft energy depend on temperature. Assume $\omega_{T1}^2\propto\Theta-\Theta_0$, with $\Theta$ the temperature and a rough $\Theta_0=40$ K. Between 300 and 350 K, with all $S_j$ and the other transverse energies fixed, $\omega_{T1}$ rises from 11 to 12.0 meV and $\varepsilon(0)$ falls to 245, by 15%. With the tabulated energies no longitudinal energy moves by more than 0.07 meV; their rounding allows up to 0.15 meV. The linear law fails for SrTiO3 at low temperature, where quantum fluctuations keep the soft energy finite; below roughly 105 K the crystal is also no longer cubic, so the mode count of (a) changes. In the model's opposite limit, $\omega_{T1}\to0$, the term $S_1/\omega_{T1}^2$ diverges while $\omega_{L1}$ stays finite: by (3), $\prod_k\ell_k\to S_1\prod_{k\ge2}t_k/\varepsilon_\infty$, which is not zero.

**Field.** In SI units, add a cubic term to the static response,

$$E=\frac{P}{\epsilon_{\rm vac}[\varepsilon(0)-1]}+\beta P^3,$$

where $\epsilon_{\rm vac}$ is the vacuum permittivity and $\beta=8\times10^9$ V m⁵/C³ is a rough value. The small-signal permittivity is $1+(dP/dE)/\epsilon_{\rm vac}$. At 0.1 MV/cm, $P=2.5$ µC/cm² and the permittivity is 278, down 4%. At 1 MV/cm, a thin-film field, $P=16$ µC/cm² and it is 110, down 62%. The rounding of the phonon energies and a 25% change in $\beta$ together allow a reduction of 1.5 to 8.5% at the lower field and 47 to 73% at the higher one. The cubic term here acts on the total polarization; letting it act on the soft mode's part alone, with the same $\beta$, gives reductions of 3% and 57%. Relation (3) with zero-field energies then no longer describes the operating point.

**Damping.** The term $i\gamma\omega$ vanishes at $\omega=0$, so this form of damping leaves (3) unchanged. For a rough width of 2 meV the soft loss peak lies at 10.955 meV; mistaking it for $\omega_{T1}$ would raise $\varepsilon(0)$ by about 0.8%. The model's loss tangent at 10 GHz is $6.5\times10^{-4}$ for this width. It is proportional to the assumed width and leaves out losses from defects.

**Comparison with the real crystal.** The measured room-temperature permittivity is roughly 300, inside the rounding range found above. Treating $\varepsilon_\infty$ as constant is a minor approximation: an electronic transition at energy $W$ has its contribution to $\varepsilon_\infty-1$ raised by the fraction $\omega^2/(W^2-\omega^2)$, which is largest for $W$ at the gap. For a rough gap of 3.2 eV, the relative change of $\varepsilon_\infty$ up to 99 meV is therefore at most $\frac{4.2}{5.2}\,\frac{0.099^2}{3.2^2-0.099^2}$, or 0.08%. In thin-film capacitors at fields near 1 MV/cm the assumption of small field fails badly, as the estimated 62% reduction shows. That figure uses bulk, unstrained values; in a film, substrate strain and clamping shift both the soft energy and $\beta$, so the actual reduction can differ. Space charge and low-permittivity layers at electrodes also alter the measured capacitance. These effects lie outside this lattice model and are not sized here. The numerical output below lists the main inputs and results.

## Values computed for the example and the checks

```
INPUTS (rough typical values, SrTiO3 near 300 K)
transverse energies (meV): 11 22 68
longitudinal energies (meV): 21 59 99
electronic permittivity: 5.2
soft mode frequency: 2.66 THz
five-ion cell, one axis: polar modes 3, silent modes 1
RESULTS
pair factors (LO/TO)^2: 3.645 7.192 2.120
product of pair factors: 55.56
static permittivity: 288.9
mode contributions: 273.64 8.58 1.49
mode strengths S (meV^2): 33110 4155 6904
soft-mode share of static permittivity: 94.7 %
wrong value from first pair alone: 19.0
permittivity with soft-mode charge removed: 15.28
soft-pattern weight in LO1, LO2, LO3: 0.126 0.338 0.536
integrated loss, all energies (width 0.1 meV): 283.71
integrated loss below 16.5 meV: 273.36
ROUNDING of phonon energies by 0.5 meV
static permittivity range: 231 to 363
soft share range: 90.5 to 98.2 %
largest sampled soft weight in LO1: 0.24
NEGLECTED EFFECTS (rough parameters)
Curie-Weiss temperature: 40 K
soft energy at 350 K: 12.01 meV
static permittivity at 350 K: 244.8
largest longitudinal shift at 350 K: 0.069 meV
cubic field coefficient: 8.0e+09 V m^5/C^3
at 0.1 MV/cm: P = 2.52 uC/cm2, small-signal permittivity 278.2
at 1.0 MV/cm: P = 16.44 uC/cm2, small-signal permittivity 109.5
damping width: 2.0 meV
loss tangent at 10 GHz: 6.53e-04
soft loss peak with damping: 10.955 meV
band gap: 3.2 eV
bound on change of electronic permittivity at LO3: 0.077 %
lattice constant: 3.9 angstrom
light-line wavevector / zone boundary: 1.2e-04
```
